\section*{Quadratic Inverse Permittivity at a Marginal Displacive Quantum Critical Point}

\section{The decision and the result}

Suppose that the permittivity of a nearly ferroelectric oxide is known at one cryogenic temperature and is needed at another. One must decide whether to scale $1/\varepsilon$ as $T^2$, to use a straight line in $T$, or to hold it constant. The choice depends on which phonons are thermally populated, how close the crystal is to its critical point, and how large the field is.

Let $\mathbf P$ be a soft polarization with $n$ components and energy density
\begin{equation}
u=\frac m2\dot{\mathbf P}^2+\frac{A_0}{2}\mathbf P^2
+\frac{mc^2}{2}\sum_i(\nabla P_i)^2+\frac b4(\mathbf P^2)^2-\mathbf E\cdot\mathbf P .
\label{eq:u}
\end{equation}
Here $m$ is the inertia of the polarization, $c$ the soft-mode velocity and $b>0$. Wave vectors obey $q<\Lambda$. The renormalized inverse susceptibility $A$ is defined by $\mathbf E=A\mathbf p$ for a small, static, uniform field, with $\mathbf p=\langle\mathbf P\rangle$. SI units are used, and $\varepsilon$ is the relative permittivity. The lattice is clamped and free of defects.

The polarization adds $1/(\varepsilon_0A)$ to a background permittivity $\varepsilon_b$, so
\begin{equation}
\frac1\varepsilon=\frac{\varepsilon_0A}{1+\varepsilon_b\varepsilon_0A}\simeq\varepsilon_0A
\qquad(\varepsilon_b\varepsilon_0A\ll1).
\label{eq:eps}
\end{equation}

\begin{theorem}
Let $A_0$ be tuned so that $A=0$ at $T=0$. Omit long-range dipolar forces, so that all $n$ polarizations are soft. For $kT\ll\hbar c\Lambda$, to first order in $b$,
\begin{equation}
\boxed{\frac1\varepsilon=\frac{\varepsilon_0(n+2)b\,(kT)^2}{12\,m\hbar c^3}}
\label{eq:law}
\end{equation}
when $\varepsilon\gg\varepsilon_b$.
\end{theorem}

This is a statement of weak-coupling perturbation theory. Three space dimensions and linear dispersion form the marginal case, in which $b$ itself drifts logarithmically with scale. A constant coefficient of $T^2$ is therefore not the strict limit as $T\to0$; Lemma~\ref{lem:run} supplies the logarithm.

\section{Fluctuations stiffen the uniform mode}

\begin{lemma}\label{lem:shift}
Let $W=\langle P_1^2\rangle$ be the local variance of one component in zero field. To first order in $b$, $A=A_0+(n+2)bW$.
\end{lemma}

\begin{proof}
The equation of motion from \eqref{eq:u} is
\begin{equation}
m\ddot P_i+A_0P_i-mc^2\nabla^2P_i+b\mathbf P^2P_i=E_i .
\end{equation}
In equilibrium under a static uniform field, $\langle P_i\rangle$ depends on neither time nor position. The average is therefore
\begin{equation}
A_0p_i+b\langle\mathbf P^2P_i\rangle=E_i .
\label{eq:avg}
\end{equation}
Write $\mathbf P=\mathbf p+\boldsymbol\eta$ with $\langle\boldsymbol\eta\rangle=0$. Since $b$ already multiplies the average, a harmonic reference state suffices at first order. Its stiffness is taken as $A$, chosen so that the first-order shifts cancel. The field displaces harmonic oscillators without changing their variance, so $\langle\eta_i\eta_j\rangle=W\delta_{ij}$, and odd moments vanish. Then
\begin{align}
\langle\mathbf P^2P_i\rangle
&=\langle(p^2+2\mathbf p\cdot\boldsymbol\eta+\eta^2)(p_i+\eta_i)\rangle\nonumber\\
&=p^2p_i+2\sum_jp_j\langle\eta_j\eta_i\rangle+p_i\langle\eta^2\rangle\nonumber\\
&=p^2p_i+(2+n)Wp_i .
\end{align}
The cubic term drops out of the linear response. Inserting the rest in \eqref{eq:avg} gives $E_i=[A_0+(n+2)bW]p_i$.
\end{proof}

The $n$ comes from fluctuations of every component, and the extra $2$ from those along the applied field. The factor was tested on a three-component quantum oscillator with unit mass, stiffness and $\hbar$, at $kT=0.4$. Its static response was found by diagonalization at $b=\pm0.002$. The slope of the inverse response in $b$, divided by the harmonic variance, is $5.0004$, against $n+2=5$.

\section{The thermal variance}

\begin{lemma}\label{lem:thermal}
For $\omega=cq$ and $kT\ll\hbar c\Lambda$, the thermal part of $W$ is
\begin{equation}
W_{\rm th}=\frac{(kT)^2}{12m\hbar c^3}.
\label{eq:Wth}
\end{equation}
\end{lemma}

\begin{proof}
In the harmonic reference state each Fourier component has inertia $m$ and stiffness $m\omega^2=A+mc^2q^2$. The mean potential energy of an oscillator is half its total energy, so $m\omega^2\langle|P_q|^2\rangle=\hbar\omega(N+\tfrac12)$, with $N=1/(e^{\hbar\omega/kT}-1)$. Summing over modes per unit volume,
\begin{equation}
W=\int_{q<\Lambda}\frac{d^3q}{(2\pi)^3}\,\frac{\hbar}{m\omega}\left(N+\frac12\right).
\label{eq:W}
\end{equation}
The term with $N$ is the thermal part. Put $A=0$, use $d^3q=4\pi q^2dq$, and set $x=\hbar cq/kT$. The upper limit may go to infinity, because the omitted modes are exponentially rare:
\begin{align}
W_{\rm th}
&=\frac{\hbar}{2\pi^2mc}\int_0^\infty\frac{q\,dq}{e^{\hbar cq/kT}-1}
=\frac{\hbar}{2\pi^2mc}\left(\frac{kT}{\hbar c}\right)^2\int_0^\infty\frac{x\,dx}{e^x-1}.
\end{align}
Expanding the Bose factor in exponentials,
\begin{equation}
\int_0^\infty\frac{x\,dx}{e^x-1}
=\sum_{j=1}^\infty\int_0^\infty xe^{-jx}dx
=\sum_{j=1}^\infty\frac1{j^2}=\frac{\pi^2}{6}.
\end{equation}
The product of the prefactors is \eqref{eq:Wth}.
\end{proof}

\begin{proof}[Proof of the theorem]
At $T=0$ and $A=0$, Lemma~\ref{lem:shift} fixes the bare coefficient:
\begin{equation}
0=A_0+(n+2)b\int_{q<\Lambda}\frac{d^3q}{(2\pi)^3}\frac{\hbar}{2mcq}.
\end{equation}
At finite temperature this $A_0$ cancels the gapless zero-point part of $W$. At leading order the small gap in $\omega$ may be neglected, so $A=(n+2)bW_{\rm th}$. Equations \eqref{eq:Wth} and \eqref{eq:eps} give \eqref{eq:law}.
\end{proof}

Thermal modes fill a sphere of radius $kT/\hbar c$. Its volume supplies $T^3$ and the factor $1/\omega$ removes one power. In two dimensions the same counting replaces $q\,dq$ by $dq$. The Bose factor then behaves as $1/q$ at small $q$ and the gapless integral diverges logarithmically, so \eqref{eq:law} cannot be carried over to a very thin film. The coefficient fails, but the power need not: with the gap $\hbar\omega_0$ kept at mean-field level, a critical two-dimensional layer approaches $2\sinh(\hbar\omega_0/2kT)=1$ on cooling, that is $\hbar\omega_0\simeq0.96\,kT$, so $1/\varepsilon$ again tends to $T^2$ with a coefficient independent of $b$.

The coefficient was also tested on a simple cubic lattice of spacing $a$ with $\omega^2=(2c^2/a^2)\sum_i(1-\cos q_ia)$. The ratio of its thermal variance to \eqref{eq:Wth} is $1.0051$ at $kTa/\hbar c=0.1$ and $1.0012$ at $0.05$, approaching one as the temperature falls.

\section{Feedback of the gap}

The stiffness $A=m\omega_0^2$ opens a gap that weakens the fluctuations producing it. Define
\begin{equation}
y=\frac{\hbar\omega_0}{kT},\qquad L=\frac{\hbar c\Lambda}{kT},\qquad
G=\frac{(n+2)b\hbar}{2\pi^2m^2c^3}.
\end{equation}
Keep the gap in \eqref{eq:W}, subtract the critical condition, and put $k_q=\hbar cq/kT$. Then $\hbar\omega/kT=\sqrt{k_q^2+y^2}$ and
\begin{equation}
\frac{q^2dq}{\omega}=\frac{(kT)^2}{\hbar^2c^3}\frac{k_q^2\,dk_q}{\sqrt{k_q^2+y^2}} .
\end{equation}
Since $A=my^2(kT)^2/\hbar^2$, the powers of temperature cancel:
\begin{align}
y^2&=G\left[J(y)+\tfrac12Z(y,L)\right],\label{eq:gap}\\
J&=\int_0^\infty\frac{k^2dk}{\sqrt{k^2+y^2}\,(e^{\sqrt{k^2+y^2}}-1)},\quad
Z=\int_0^L\left(\frac{k^2}{\sqrt{k^2+y^2}}-k\right)dk .
\end{align}
For small $s=\sqrt{k^2+y^2}$ the Bose factor gives $1/[s(e^s-1)]=1/s^2-1/(2s)+\dots$. The first term controls the leading change of $J$:
\begin{equation}
J(0)-J(y)\simeq\int_0^\infty\left(1-\frac{k^2}{k^2+y^2}\right)dk
=y^2\int_0^\infty\frac{dk}{k^2+y^2}=\frac{\pi y}{2},
\end{equation}
while the next term contributes at order $y^2\ln(1/y)$. The zero-point integral is elementary:
\begin{align}
Z&=\tfrac12\left[L\sqrt{L^2+y^2}-y^2\operatorname{arsinh}(L/y)\right]-\tfrac12L^2\nonumber\\
&\simeq\frac{y^2}{4}-\frac{y^2}{2}\ln\frac{2L}{y}\qquad(L\gg y).
\end{align}
Moving $GZ/2$ to the left of \eqref{eq:gap} gives
\begin{equation}
y^2\left[1+\frac G4\left(\ln\frac{2L}{y}-\frac12\right)\right]=GJ(y).
\label{eq:feedback}
\end{equation}
At weak coupling, $y^2\simeq(\pi^2G/6)(1-3y/\pi)$. As $y\simeq\pi\sqrt{G/6}$, the first relative correction is of order $\sqrt G$, larger than a naive expansion in $b$ would suggest. For $G=10^{-4}$ and $L=100$, the solved ratio $y^2/(\pi^2G/6)$ is $0.98777$; the correction formula with the leading $y$ gives $0.98775$.

Equation \eqref{eq:gap} is a mean-field closure, not a complete second-order theory. The next static diagram contains three propagators $kT/[mc^2(q^2+\omega_0^2/c^2)]$ and two momentum integrations. Six powers of momentum above and six below leave a logarithm, and its size relative to \eqref{eq:law} is of order $G$ times that logarithm. It is smaller than the $\sqrt G$ term when $G\ll1$.

\section{The marginal logarithm}

\begin{lemma}\label{lem:run}
Integrating out zero-point modes between $\kappa$ and $\Lambda$ changes the quartic coefficient, to one-loop order, to
\begin{equation}
b(\kappa)=b-\frac{(n+8)\hbar b^2}{8\pi^2m^2c^3}\ln\frac\Lambda\kappa .
\label{eq:run}
\end{equation}
\end{lemma}

\begin{proof}
In a uniform background $P$, the second derivatives of the quartic energy add $3bP^2$ to the stiffness of the parallel mode and $bP^2$ to each of the $n-1$ perpendicular modes. For an added stiffness $M$,
\begin{equation}
\sqrt{\omega^2+M/m}=\omega+\frac{M}{2m\omega}-\frac{M^2}{8m^2\omega^3}+\dots .
\end{equation}
The squares sum to $(9+n-1)b^2P^4=(n+8)b^2P^4$. The $P^4$ part of the zero-point energy $\tfrac12\hbar\omega$ is thus
\begin{equation}
-\frac{\hbar(n+8)b^2P^4}{16m^2}\int_\kappa^\Lambda\frac{q^2dq}{2\pi^2c^3q^3}
=-\frac{(n+8)\hbar b^2P^4}{32\pi^2m^2c^3}\ln\frac\Lambda\kappa .
\end{equation}
Equating the total coefficient of $P^4$ to $b(\kappa)/4$ gives \eqref{eq:run}.
\end{proof}

With $\hbar=m=c=b=1$ and $n=3$, lowering the gap from $0.1$ to $0.01$ at cutoff $10$ changes the $P^4$ coefficient of the numerically integrated zero-point energy by $-0.0802$, as the formula predicts.

At this order the fluctuation shift is independent of wave vector and frequency, so $m$ and $c$ do not run. Applying \eqref{eq:run} in small steps of scale gives
\begin{equation}
\frac{db}{d\ln\kappa}=\beta b^2,\quad
\beta=\frac{(n+8)\hbar}{8\pi^2m^2c^3},\quad
b(\kappa)=\frac{b}{1+\beta b\ln(\Lambda/\kappa)} .
\end{equation}
The coupling relevant to thermal modes is that at $\kappa\sim kT/\hbar c$. Once the logarithm dominates the denominator, $b\simeq1/(\beta\ln L)$, and the theorem becomes
\begin{equation}
\frac1\varepsilon\simeq\frac{2\pi^2(n+2)}{3(n+8)}\,
\frac{\varepsilon_0m(kT/\hbar)^2}{\ln(\hbar c\Lambda/kT)} .
\end{equation}
Thus $T^2/\ln(1/T)$ is the leading asymptotic form. The first-order law with the running coupling improves on cooling, but only logarithmically. Equation \eqref{eq:feedback} has $n+2$ where the running has $n+8$, so it understates this logarithm.

\section{A critical crystal in the SrTiO$_3$ regime}

Take $n=3$ and rough values: $c=7$ km/s, $a=0.39$ nm, $\hbar/\sqrt{\varepsilon_0m}=190$ meV and $b=7\times10^9$ V\,m$^5$/C$^3$, or $0.07$ kV/cm per $(\mu\mathrm C/\mathrm{cm}^2)^3$. The crystal is supposed to have been tuned to criticality with all three components soft. This is an idealization: epitaxial or uniaxial strain softens only one or two components and stiffens the rest. Equation \eqref{eq:law} gives
\begin{equation}
\frac1\varepsilon=(1.0\times10^{-7}\ \mathrm K^{-2})\,T^2 .
\end{equation}
At 10 K this is $1.0\times10^{-5}$, so $\varepsilon\simeq1.0\times10^5$. A background of about 5 changes $1/\varepsilon$ by a relative $5\times10^{-5}$. The gap is $190\sqrt{1.0\times10^{-5}}\simeq0.60$ meV, while $kT=0.86$ meV.

The ratio $y=0.70$ is a warning. Here $G=0.30$, and the first correction $3y/\pi$ is about $0.67$, too large for the weak-coupling expansion. With a cutoff energy of 46 meV and $b$ treated as the cutoff coefficient, \eqref{eq:gap} gives $\varepsilon\simeq2.1\times10^5$ at 10 K: the leading $1/\varepsilon$ is multiplied by $0.48$. Halving or doubling the cutoff moves this factor to $0.49$ or $0.46$, and the simple cubic lattice dispersion gives $0.46$. At 5 and 20 K the factors are $0.46$ and $0.49$. The effective exponent over this range is $2.05$, because temperature enters \eqref{eq:gap} through $L$ alone and $y$ rises only from $0.475$ to $0.491$. In this estimate the power survives better than the coefficient. The one-loop running gives $d\ln b/d\ln\kappa\simeq0.16$ at the cutoff and about $0.10$ at $\kappa=kT/\hbar c$ for 10 K, where $b$ has fallen to about $0.6$ of its cutoff value. Equation \eqref{eq:gap} contains only the $n+2$ part of this logarithm. Raising the coefficient of $\ln L$ in \eqref{eq:feedback} to the $n+8$ value, as a rough estimate, moves the exponent from $2.05$ to about $2.08$ and the factor at 10 K from $0.48$ to about $0.39$. The term $\beta b\ln L$ is $0.65$ at 10 K and reaches one only near 1 K, so the asymptotic $T^2/\ln$ formula does not apply in this range.

\begin{remark}[Dipolar forces]
If dipolar forces make the longitudinal modes stiff compared with $kT$, only transverse modes are thermally populated. The angular average of $1-\hat q_i^2$ is $2/3$, and the leading coefficient for $n=3$ is multiplied by $2/3$ at fixed $b$, $m$ and $c$. This factor should not be multiplied by the self-consistent one, since \eqref{eq:gap} is nonlinear.
\end{remark}

\begin{remark}[Higher temperature]
For the lattice dispersion above, the thermal variance relative to \eqref{eq:Wth} is $1.003$ at 10 K, $1.23$ at 100 K and $0.91$ at 300 K. The near agreement at 300 K does not restore the law: the local exponent there is $1.43$. When $kT$ exceeds all mode energies, $N+\tfrac12\simeq kT/\hbar\omega$ and $W$ becomes linear in $T$. Subtracting the zero-point constant leaves a straight line with a negative intercept, whose local exponent approaches one from above. This holds for the gapless variance, not for $1/\varepsilon$. With the gap kept self-consistently on the same lattice, the local exponent of $1/\varepsilon$ is $1.26$ at 300 K, $0.97$ at 600 K and $0.84$ at 1000 K, so a straight line in $T$ serves only over a limited range.
\end{remark}

\section{Real crystals and gate stacks}

Pure SrTiO$_3$ is near the critical point, not on it: its low-temperature permittivity is roughly $2\times10^4$, far below the critical model's value at 10 K. The leading gapless thermal term equals the corresponding $1/\varepsilon$ at about 22 K. This is only a scale: with the gap kept self-consistently, the model's $1/\varepsilon$ doubles near 33 K. Well below the gap temperature $\hbar\omega_0/k$ the thermal term is exponentially small, and holding $\varepsilon$ constant is the better choice. The model also omits strain coupling, defects and the tetragonal anisotropy of the real crystal, whose effects are not sized here.

A gate stack usually breaks the small-field assumption. Along the field, $E=AP+bP^3$ and $1/\varepsilon=\varepsilon_0(A+3bP^2)$. The permittivity is halved when $3bP^2=A$, that is, at $E=4AP/3$. With the leading $A$ at 10 K, held fixed, this is $0.11$ kV/cm, where $P=0.73\ \mu$C/cm$^2$. At $G=0.30$ the leading $A$ is too large and the field also reduces the fluctuations; the mean-field closure extended to a finite field gives roughly $0.06$ kV/cm. At 1 MV/cm the relation $E=AP+bP^3$ with fixed $A$ and $b$ gives $P\simeq24\ \mu$C/cm$^2$ and, with the background permittivity of about 5 left out, $\varepsilon\simeq91$, about a thousand times below the leading zero-field value and two thousand times below the self-consistent one. The finite-field mean-field closure gives about $26\ \mu$C/cm$^2$ and $93$. Powers of $P$ beyond the fourth in the energy could shift these figures.

Thickness sets another limit. If the polarization is pinned to zero at both faces of a 5 nm film, the lowest standing wave has $q=\pi/d$ and, without a gap, an energy equivalent to 34 K. The three-dimensional mode sum requires a temperature well above this, yet still well below the lattice cutoff. That condition is not sufficient. Pinning also suppresses the static response over the length $\hbar c/ykT$: even at $A=0$ the film average is limited to $\varepsilon=d^2/(12\varepsilon_0mc^2)\simeq3.5\times10^3$, and at 100 K it is still only about $0.6$ of the self-consistent bulk value. These two figures assume a uniform field $E$. In a gate stack the field is normal to the film, $\varepsilon_0\varepsilon_bE+P$ is uniform instead, and the pinned faces act as dead layers in series. The continuum estimate at $A=0$ is then $\varepsilon\simeq\varepsilon_bd/2\ell\simeq230$ with $\ell=\sqrt{\varepsilon_0\varepsilon_bmc^2}\simeq0.05$ nm. Since $\ell$ is shorter than a lattice spacing, this number is only indicative: a chain of 13 cells pinned just outside the film gives about $1.7\times10^3$. Imperfect screening by the electrodes, which is outside the model, lowers the measured capacitance further. Quadratic scaling therefore suits small-signal data on thick samples so close to criticality that the thermal term dominates $1/\varepsilon$, at temperatures well below the energy at which the real soft branch departs from $\omega=cq$ (measured SrTiO$_3$ leaves the quadratic form above roughly 50 K, far below the 46 meV cutoff used here), with the coefficient fitted and not taken from \eqref{eq:law} when $G$ is as large as here. The numerical output below lists the main values used.

\section*{Calculated quantities}
\begin{verbatim}
TESTS
shift factor, 3-component oscillator: 5.0004 (n+2 = 5)
two-site shift, diagonalized: 1.6469
two-site shift, mode average: 1.6469
lattice/continuum variance at kT a/(hbar c)=0.1: 1.00507
lattice/continuum variance at kT a/(hbar c)=0.05: 1.00124
weak coupling G=0.0001: gap^2/leading, solved: 0.98777
weak coupling: 1 - 3y/pi: 0.98775
quartic logarithm, zero-point energy: -0.08019
quartic logarithm, formula: -0.08020
EXAMPLE INPUTS (rough, SrTiO3 regime)
soft-mode velocity: 7.0 km/s
plasma energy hbar/sqrt(eps0 m): 190 meV
b: 7.0e+09 V m^5/C^3
b: 0.070 kV/cm per (uC/cm2)^3
lattice constant: 0.39 nm
cutoff energy: 46.0 meV
LEADING LAW
inertia m: 1.3554e-18 J s^2 m/C^2
coupling G: 0.2967
coefficient of T^2 in 1/eps: 1.0041e-07 K^-2
kT at 10 K: 0.8617 meV
thermal variance of P1 at 10 K: 3.240e-01 (uC/cm2)^2
1/eps at 10 K: 1.0041e-05
gap at 10 K: 0.6020 meV; gap/kT: 0.6986
thermal length hbar c/kT at 10 K: 5.35 nm
SELF-CONSISTENT ESTIMATE
5 K: eps leading 3.984e+05, self-cons. 8.601e+05
   gap/kT 0.4755, 1/eps ratio to leading 0.4632
10 K: eps leading 9.960e+04, self-cons. 2.084e+05
   gap/kT 0.4830, 1/eps ratio to leading 0.4779
20 K: eps leading 2.490e+04, self-cons. 5.043e+04
   gap/kT 0.4909, 1/eps ratio to leading 0.4937
effective exponent, 5 to 20 K: 2.0461
OTHER NEGLECTED EFFECTS
running d ln b/d ln(scale): 0.1632
factor from stiff longitudinal modes: 0.6667
rough eps of pure crystal at T=0: 20000
T where leading 1/eps equals its inverse: 22.3 K
background eps 5: share at 10 K 5.0e-05
lattice/continuum thermal variance at 10 K: 1.0027
lattice/continuum thermal variance at 100 K: 1.2273
lattice/continuum thermal variance at 300 K: 0.9089
exponent of lattice thermal variance at 300 K: 1.427
field halving eps at 10 K (leading law): 0.1111 kV/cm
polarization at that field: 0.735 uC/cm2
at 1 MV/cm, 10 K: P = 24.2 uC/cm2
at 1 MV/cm, 10 K: eps = 91.4
5 nm film: pi hbar c/(k d) = 33.6 K
\end{verbatim}
